# Integrated transmission of an isolated Breit-Wigner resonance in a tunnel barrier: verification in Python

```python
"""
Result under test: an isolated Breit-Wigner resonance
    T(E) = GL*GR / ((E-Er)^2 + (GL+GR)^2/4)
has the energy-integrated transmission 2*pi*GL*GR/(GL+GR).
GL, GR: partial widths (energies) for escape to the left and right lead.
Physical check: an attractive delta trap inside a flat tunnel barrier.
T(E) comes from boundary matching; the widths come from the flux of the
decaying complex-energy state. Internal units are atomic units.
kappa: decay constant in the barrier; k: wave number in the leads.
Energies are measured from the band edge of the leads.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, solve_ivp
from scipy.special import j0

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
NM = 1.0 / BOHR_NM

# Round model parameters, rough regime of a hafnium-based gate oxide
mass_barrier, mass_lead, mass_transverse = 0.2, 0.9, 0.2
barrier = 1.5 / HARTREE
level = 0.1 / HARTREE
depth = barrier - level
kappa_trap = np.sqrt(2 * mass_barrier * depth)
left_nm, right_nm = 1.8, 2.2
left, right = left_nm * NM, right_nm * NM
half_window = 0.05 / HARTREE
temperature = 300.0
oxide_voltage = 0.5
fermi_above_level = 0.1


def close(value, reference, tolerance):
    return abs(value / reference - 1) < tolerance


def wave_numbers(energy):
    energy = np.asarray(energy, dtype=complex)
    k = np.sqrt(2 * mass_lead * energy)
    kappa = np.sqrt(2 * mass_barrier * (barrier - energy))
    return k, kappa


def matching_matrix(energy, a, b, trap=kappa_trap):
    """Unknowns: reflected wave, two waves left of the trap,
    two waves right of the trap, transmitted wave."""
    k, kappa = wave_numbers(np.atleast_1d(energy))
    v, u = k / mass_lead, kappa / mass_barrier
    ea, eb = np.exp(-kappa * a), np.exp(-kappa * b)
    m = np.zeros((len(k), 6, 6), dtype=complex)
    m[:, 0, 0], m[:, 0, 1], m[:, 0, 2] = 1, -1, -ea
    m[:, 1, 0], m[:, 1, 1], m[:, 1, 2] = -1j * v, u, -u * ea
    m[:, 2, 1], m[:, 2, 2], m[:, 2, 3], m[:, 2, 4] = ea, 1, -1, -eb
    m[:, 3, 1] = ea * (kappa + 2 * trap)
    m[:, 3, 2] = -kappa + 2 * trap
    m[:, 3, 3], m[:, 3, 4] = -kappa, kappa * eb
    m[:, 4, 3], m[:, 4, 4], m[:, 4, 5] = eb, 1, -1
    m[:, 5, 3], m[:, 5, 4], m[:, 5, 5] = -u * eb, u, -1j * v
    return m


def transmission(energy, a, b, trap=kappa_trap):
    energy = np.atleast_1d(energy)
    m = matching_matrix(energy, a, b, trap)
    k, _ = wave_numbers(energy)
    source = np.zeros((len(energy), 6, 1), dtype=complex)
    source[:, 0, 0] = -1
    source[:, 1, 0] = -1j * k / mass_lead
    return np.abs(np.linalg.solve(m, source)[:, 5, 0]) ** 2


def echo(energy, length):
    k, kappa = wave_numbers(energy)
    u, v = kappa / mass_barrier, k / mass_lead
    return np.exp(-2 * kappa * length) * (u + 1j * v) / (u - 1j * v)


def closed_transmission(energy, a, b):
    _, kappa = wave_numbers(energy)
    ya, yb = [kappa * (1 - echo(energy, s)) / (1 + echo(energy, s))
              for s in (a, b)]
    denominator = (ya + yb - 2 * kappa_trap) / (2 * mass_barrier)
    return ya.imag * yb.imag / mass_barrier**2 / np.abs(denominator) ** 2


def closed_width(length):
    u = kappa_trap / mass_barrier
    v = np.sqrt(2 * level / mass_lead)
    return (8 * depth * np.exp(-2 * kappa_trap * length)
            * u * v / (u**2 + v**2))


def decaying_state(a, b):
    """Complex energy, and partial widths as outgoing flux over norm."""
    def determinant(e):
        return np.linalg.det(matching_matrix(e, a, b)[0])
    old = level + 0j
    new = level - 2 * depth * (echo(level, a) + echo(level, b))
    step = 1.0
    for _ in range(40):
        f_old, f_new = determinant(old), determinant(new)
        step = f_new * (new - old) / (f_new - f_old)
        old, new = new, new - step
        if abs(step) < 1e-14:
            break
    assert abs(step) < 1e-14
    waves = np.linalg.svd(matching_matrix(new, a, b)[0])[2][-1].conj()
    k, kappa = wave_numbers(new)
    x, z = np.linspace(0, a, 4001), np.linspace(0, b, 4001)
    psi_a = waves[1] * np.exp(-kappa * x) + waves[2] * np.exp(kappa * (x - a))
    psi_b = waves[3] * np.exp(-kappa * z) + waves[4] * np.exp(kappa * (z - b))
    norm = simpson(np.abs(psi_a)**2, x=x) + simpson(np.abs(psi_b)**2, x=z)
    speed = k.real / mass_lead
    return (new, speed * abs(waves[0])**2 / norm,
            speed * abs(waves[5])**2 / norm)


nodes, node_weights = np.polynomial.legendre.leggauss(600)


def numerical_area(center, gamma, a, b, trap=kappa_trap, weight=None):
    limit = np.arctan(2 * half_window / gamma)
    theta = limit * nodes
    energy = center + gamma / 2 * np.tan(theta)
    values = transmission(energy, a, b, trap)
    if weight is not None:
        values = values * weight(energy)
    return np.sum(node_weights * limit * values
                  * gamma / 2 / np.cos(theta)**2)


def area_formula(gl, gr):
    return 2 * np.pi * gl * gr / (gl + gr)


def window_formula(gl, gr):
    return (4 * gl * gr / (gl + gr)
            * np.arctan(2 * half_window / (gl + gr)))


# Lorentzian identity, by quadrature over the whole axis
for gl, gr in ((1.0, 1.0), (0.3, 1.7), (2.0, 0.05)):
    integral = quad(lambda e: gl * gr / (e**2 + (gl + gr)**2 / 4),
                    -np.inf, np.inf)[0]
    assert close(integral, area_formula(gl, gr), 1e-7)

# Exact trap transmission against boundary matching
sample = np.array([0.03, 0.08, 0.0999, 0.13, 0.6]) / HARTREE
assert np.allclose(transmission(sample, left, right),
                   closed_transmission(sample, left, right),
                   rtol=1e-6, atol=0)

# Area law for several positions; corrections are of order width/energy
largest_error = 0.0
for position in (1.6, 1.8, 2.0, 2.2):
    a, b = position * NM, (left_nm + right_nm - position) * NM
    pole, gl, gr = decaying_state(a, b)
    assert close(gl + gr, -2 * pole.imag, 1e-6)
    assert close(closed_width(a), gl, 1e-2)
    assert close(closed_width(b), gr, 1e-2)
    area = numerical_area(pole.real, gl + gr, a, b)
    error = abs(area / window_formula(gl, gr) - 1)
    largest_error = max(largest_error, error)
    assert error < 5e-3

pole, gl, gr = decaying_state(left, right)
gamma = gl + gr
area_numeric = numerical_area(pole.real, gamma, left, right)
area = area_formula(gl, gr)
peak = transmission(pole.real, left, right)[0]
assert close(peak, 4 * gl * gr / gamma**2, 1e-2)
missing = area - window_formula(gl, gr)
assert close(missing, 2 * gl * gr / half_window, 1e-3)
shift = -2 * depth * (echo(level, left) + echo(level, right)).real
assert close(pole.real - level, shift, 2e-2)

# Closed-form widths lose accuracy in a thin barrier
thin = 1.0 * NM
thin_pole, thin_l, thin_r = decaying_state(thin, thin)
thin_ratio = (numerical_area(thin_pole.real, thin_l + thin_r, thin, thin)
              / window_formula(closed_width(thin), closed_width(thin)))
thick_ratio = area_numeric / window_formula(closed_width(left),
                                            closed_width(right))
assert abs(thin_ratio - 1) > 3 * abs(thick_ratio - 1)

# Thermal occupation of the leads
kt_ev = const.k * temperature / const.e
mu_left = level + fermi_above_level / HARTREE
mu_right = mu_left - oxide_voltage / HARTREE


def occupation_difference(energy):
    def fermi(mu):
        return 1 / (1 + np.exp((energy - mu) * HARTREE / kt_ev))
    return fermi(mu_left) - fermi(mu_right)


thermal_factor = occupation_difference(pole.real)
thermal_area = numerical_area(pole.real, gamma, left, right,
                              weight=occupation_difference)
assert close(thermal_area / area_numeric, thermal_factor, 2e-3)


# Rate equations for zero, one or two electrons on the trap
def steady_current(filling, emptying):
    size = len(filling) + 1
    rates = np.zeros((size + 1, size))
    for n, (up, down) in enumerate(zip(filling, emptying)):
        rates[n, n] -= up
        rates[n + 1, n] += up
        rates[n + 1, n + 1] -= down
        rates[n, n + 1] += down
    rates[size, :] = 1
    target = np.zeros(size + 1)
    target[size] = 1
    probability = np.linalg.lstsq(rates, target, rcond=None)[0]
    return np.dot(probability[1:], emptying)


ratio = gr / gl
free_rate = gl * steady_current([2, 1], [ratio, 2 * ratio])
blocked_rate = gl * steady_current([2], [ratio])
assert close(free_rate, 2 * area_numeric / (2 * np.pi), 5e-3)
assert close(blocked_rate, 2 * gl * gr / (2 * gl + gr), 1e-8)

# Point trap: transverse Fourier transform of exp(-r)/r
q_test, z_test = 0.7, 1.0
transform = quad(lambda p: 2 * np.pi * p * j0(q_test * p)
                 * np.exp(-np.hypot(p, z_test)) / np.hypot(p, z_test),
                 0, 60, limit=300)[0]
root = np.sqrt(1 + q_test**2)
assert close(transform, 2 * np.pi * np.exp(-root * z_test) / root, 1e-6)


def point_trap_width(length):
    """Sum over transverse wave numbers q open in an anisotropic lead."""
    def integrand(q):
        kq = np.sqrt(kappa_trap**2 + q**2)
        normal_energy = max(level - q**2 / (2 * mass_transverse), 0.0)
        v = np.sqrt(2 * normal_energy / mass_lead)
        u = kq / mass_barrier
        flux = 4 * u**2 * v / (u**2 + v**2) * np.exp(-2 * kq * length)
        return kappa_trap * q * flux / kq**2 / closed_width(length)
    q_max = np.sqrt(2 * mass_transverse * level)
    return closed_width(length) * quad(integrand, 0, q_max)[0]


point_l, point_r = point_trap_width(left), point_trap_width(right)


# Tilted barrier: outgoing solution integrated from interface to trap
def tilted_width(length, slope, lead_energy):
    v = np.sqrt(2 * lead_energy / mass_lead)

    def equation(s, y):
        return [y[1], 2 * mass_barrier * (depth + slope * s) * y[0]]
    start = np.array([1, 1j * mass_barrier * v], dtype=complex)
    solution = solve_ivp(equation, (length, 0), start, rtol=1e-9, atol=1e-11)
    return kappa_trap * v / abs(solution.y[0, -1])**2


assert close(tilted_width(left, 0, level), closed_width(left), 1e-3)
assert close(tilted_width(right, 0, level), closed_width(right), 1e-3)
slope = oxide_voltage / HARTREE / (left + right)
tilt_l = tilted_width(left, slope, level)
tilt_r = tilted_width(right, -slope, level + oxide_voltage / HARTREE)
field = oxide_voltage / ((left_nm + right_nm) * 1e-7) / 1e6

# Other neglected effects, with rough material parameters
breakdown_field, permittivity = 5.0, 20.0
phonon_ev, huang_rhys = 0.05, 10.0
radius_nm = BOHR_NM / kappa_trap
charging = const.e / (4 * np.pi * const.epsilon_0 * permittivity
                      * radius_nm * 1e-9)
direct = numerical_area(pole.real, gamma, left, right, trap=0.0)


def current_na(rate):
    return rate * HARTREE * const.e**2 / const.hbar * 1e9


def show(label, value, unit=""):
    print(f"{label}: {value:.5g} {unit}".rstrip())


show("barrier height", barrier * HARTREE, "eV")
show("unperturbed trap level", level * HARTREE, "eV")
show("trap depth", depth * HARTREE, "eV")
show("barrier mass", mass_barrier, "electron masses")
show("lead mass along current", mass_lead, "electron masses")
show("trap to left lead", left_nm, "nm")
show("trap to right lead", right_nm, "nm")
show("barrier thickness", left_nm + right_nm, "nm")
show("barrier thickness converted", 10 * (left_nm + right_nm), "angstrom")
show("decay constant", kappa_trap * NM, "1/nm")
show("left width, closed form", closed_width(left) * HARTREE, "eV")
show("right width, closed form", closed_width(right) * HARTREE, "eV")
show("left width, decaying state", gl * HARTREE, "eV")
show("right width, decaying state", gr * HARTREE, "eV")
show("total width", gamma * HARTREE, "eV")
show("level shift", (pole.real - level) * HARTREE, "eV")
show("lifetime", const.hbar / (gamma * HARTREE * const.e) * 1e12, "ps")
show("peak transmission, matching", peak)
show("peak transmission, formula", 4 * gl * gr / gamma**2)
show("half window", half_window * HARTREE, "eV")
show("area in window, matching", area_numeric * HARTREE, "eV")
show("area in window, formula", window_formula(gl, gr) * HARTREE, "eV")
show("full area, formula", area * HARTREE, "eV")
show("ideal Lorentzian area outside window", missing * HARTREE, "eV")
show("area / (2 pi smaller width)", area / (2 * np.pi * min(gl, gr)))
show("largest area error, four positions", 100 * largest_error, "%")
show("area ratio matching/closed, 4 nm", thick_ratio)
show("area ratio matching/closed, 2 nm", thin_ratio)
show("current, two free spins", current_na(area / np.pi), "nA")
show("current, double filling blocked", current_na(blocked_rate), "nA")
show("temperature", temperature, "K")
show("thermal energy", kt_ev, "eV")
show("left Fermi level above trap", fermi_above_level, "eV")
show("occupation difference", thermal_factor)
show("transverse lead mass", mass_transverse, "electron masses")
show("point-trap left width", point_l * HARTREE, "eV")
show("point-trap right width", point_r * HARTREE, "eV")
show("point-trap area / sheet area", area_formula(point_l, point_r) / area)
show("oxide voltage", oxide_voltage, "V")
show("oxide field", field, "MV/cm")
show("rough breakdown field", breakdown_field, "MV/cm")
show("tilted left width", tilt_l * HARTREE, "eV")
show("tilted right width", tilt_r * HARTREE, "eV")
show("tilted area / flat area", area_formula(tilt_l, tilt_r) / area)
show("direct area per mode / trap area, in window", direct / area_numeric)
show("rough relative permittivity", permittivity)
show("trap radius 1/kappa", radius_nm, "nm")
show("Coulomb energy at trap radius", charging, "eV")
show("rough phonon energy", phonon_ev, "eV")
show("rough Huang-Rhys factor", huang_rhys)
show("lattice relaxation energy", phonon_ev * huang_rhys, "eV")
show("zero-phonon weight at 0 K", np.exp(-huang_rhys))
print("verified")
```

Running it gives:

```
barrier height: 1.5 eV
unperturbed trap level: 0.1 eV
trap depth: 1.4 eV
barrier mass: 0.2 electron masses
lead mass along current: 0.9 electron masses
trap to left lead: 1.8 nm
trap to right lead: 2.2 nm
barrier thickness: 4 nm
barrier thickness converted: 40 angstrom
decay constant: 2.7109 1/nm
left width, closed form: 8.022e-05 eV
right width, closed form: 9.1709e-06 eV
left width, decaying state: 8.006e-05 eV
right width, decaying state: 9.1522e-06 eV
total width: 8.9212e-05 eV
level shift: -0.00017449 eV
lifetime: 7.378 ps
peak transmission, matching: 0.36826
peak transmission, formula: 0.36826
half window: 0.05 eV
area in window, matching: 5.1584e-05 eV
area in window, formula: 5.1577e-05 eV
full area, formula: 5.1606e-05 eV
ideal Lorentzian area outside window: 2.9309e-08 eV
area / (2 pi smaller width): 0.89741
largest area error, four positions: 0.0369 %
area ratio matching/closed, 4 nm: 0.99811
area ratio matching/closed, 2 nm: 0.83254
current, two free spins: 3.9985 nA
current, double filling blocked: 2.1073 nA
temperature: 300 K
thermal energy: 0.025852 eV
left Fermi level above trap: 0.1 eV
occupation difference: 0.97967
transverse lead mass: 0.2 electron masses
point-trap left width: 1.637e-06 eV
point-trap right width: 1.819e-07 eV
point-trap area / sheet area: 0.019932
oxide voltage: 0.5 V
oxide field: 1.25 MV/cm
rough breakdown field: 5 MV/cm
tilted left width: 5.1651e-05 eV
tilted right width: 4.1012e-05 eV
tilted area / flat area: 2.7833
direct area per mode / trap area, in window: 1.9913e-07
rough relative permittivity: 20
trap radius 1/kappa: 0.36888 nm
Coulomb energy at trap radius: 0.19518 eV
rough phonon energy: 0.05 eV
rough Huang-Rhys factor: 10
lattice relaxation energy: 0.5 eV
zero-phonon weight at 0 K: 4.54e-05
verified
```
